# Channel bound states and the density that lead injection misses: a numerical check

```python
"""Bound states of an open channel and the density that lead injection misses.

Result under test, for channel matrix H and lead self-energies Sigma(E):
  [E_b - H - Sigma(E_b)] phi = 0,   phi^T [1 - dSigma/dE] phi = 1,
  density matrix = sum_leads int dE/2pi f G Gamma G^+ + sum_b f_b phi phi^T.
G: retarded Green function; Gamma = -2 Im Sigma; f, f_b: occupations.
W_L, W_R, W_D: weights of a bound state in left lead, right lead, channel.
Energies in eV and lengths in nm, except the two-band model (unit of w_left).
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit


# ---------- general bound-state finder (leads touch the two end sites) ----------
def dressed(H, sigma, E):
    M = H.copy()
    s_left, s_right, _, _ = sigma(E)
    M[0, 0] += s_left
    M[-1, -1] += s_right
    return M


def bound_states(H, sigma, intervals):
    """Intervals must be free of lead bands and of poles of sigma."""
    found = []
    for low, high in intervals:
        at_low = np.linalg.eigvalsh(dressed(H, sigma, low)) - low
        at_high = np.linalg.eigvalsh(dressed(H, sigma, high)) - high
        for j in np.where((at_low > 0) & (at_high < 0))[0]:
            def branch(E):
                return np.linalg.eigvalsh(dressed(H, sigma, E))[j] - E
            E = brentq(branch, low, high, xtol=1e-14, rtol=1e-14, maxiter=500)
            c = np.linalg.eigh(dressed(H, sigma, E))[1][:, j]
            _, _, d_left, d_right = sigma(E)
            norm = 1 - d_left * c[0]**2 - d_right * c[-1]**2
            phi = c / math.sqrt(norm)
            found.append((E, phi, -d_left * phi[0]**2, -d_right * phi[-1]**2))
    return sorted(found, key=lambda state: state[0])


# ---------- two-band leads: gap states and a surface-state pole ----------
def diatomic_surface_g(E, on1, on2, v, w):
    """Surface Green function and its energy derivative, E outside the bands."""
    A, B = E - on1, E - on2
    a, b = A * w * w, A * B - v * v + w * w
    a = a if a != 0 else 1e-300
    q = (b + math.copysign(math.sqrt(max(b * b - 4 * a * B, 0)), b)) / 2
    # the physical root decays from one cell to the next
    g = min((q / a, B / q), key=lambda r: abs(r * v * w / (B - w * w * r)))
    return g, -(w * w * g * g - (A + B) * g + 1) / (2 * a * g - b)


def band_edges(on1, on2, v, w):
    centre, half = (on1 + on2) / 2, (on1 - on2) / 2
    inner = math.hypot(half, v - w)
    outer = math.hypot(half, v + w)
    return centre - outer, centre - inner, centre + inner, centre + outer


left_lead = (0.3, -0.3, 0.6, 1.0)
right_lead = (-0.15, 0.25, 1.0, 0.6)
contact = 0.25
H_two = np.diag([0.1, -2.5, 2.4, 0.05])
for i in range(3):
    H_two[i, i + 1] = H_two[i + 1, i] = 0.4


def sigma_two(E):
    gl, dgl = diatomic_surface_g(E, *left_lead)
    gr, dgr = diatomic_surface_g(E, *right_lead)
    return contact**2 * gl, contact**2 * gr, contact**2 * dgl, contact**2 * dgr


el, er = band_edges(*left_lead), band_edges(*right_lead)
bottom, top = min(el[0], er[0]), max(el[3], er[3])
gap_low, gap_high = max(el[1], er[1]), min(el[2], er[2])
pole = left_lead[0]
tiny = 1e-9
assert gap_low < pole < gap_high
pieces = [(-10.0, bottom - tiny), (gap_low + tiny, pole - tiny),
          (pole + tiny, gap_high - tiny), (top + tiny, 10.0)]
two_band = bound_states(H_two, sigma_two, pieces)

# eigenvalue branches must not rise with energy inside a pole-free piece
for low, high in pieces:
    levels = np.array([np.linalg.eigvalsh(dressed(H_two, sigma_two, E))
                       for E in np.linspace(low, high, 41)])
    scale = 1e-12 * (1 + np.abs(levels[1:]) + np.abs(levels[:-1]))
    assert np.all(np.diff(levels, axis=0) <= scale)

cells = 250


def lead_arrays(lead):
    on1, on2, v, w = lead
    return np.tile([on1, on2], cells), np.r_[contact, np.tile([v, w], cells)[:-1]]


on_l, hop_l = lead_arrays(left_lead)
on_r, hop_r = lead_arrays(right_lead)
diagonal = np.r_[on_l[::-1], np.diag(H_two), on_r]
hops = np.r_[hop_l[::-1], np.diag(H_two, 1), hop_r]
E_all, V_all = np.linalg.eigh(np.diag(diagonal) + np.diag(hops, 1) + np.diag(hops, -1))
inside = V_all[2 * cells:2 * cells + 4]**2
outside_bands = ((E_all < bottom) | (E_all > top)
                 | ((E_all > gap_low) & (E_all < gap_high)))
chosen = np.where(outside_bands & (inside.sum(axis=0) > 1e-6))[0]
assert len(chosen) == len(two_band)
assert any(gap_low < s[0] < pole for s in two_band)
assert any(pole < s[0] < gap_high for s in two_band)
for index, (E, phi, _, _) in zip(chosen, two_band):
    assert abs(E_all[index] - E) < 1e-9
    assert np.max(np.abs(inside[:, index] - phi**2)) < 1e-7

# ---------- few-layer InSe channel, rough typical parameters ----------
mass, temperature = 0.14, 300.0
U_left, U_well, U_right = 0.0, -0.20, -0.05
mu_left, mu_right, mu_bound = -0.05, -0.10, -0.075
half_gate, ramp, half_device, spacing = 6.0, 0.5, 10.0, 0.25
kT = const.k * temperature / const.e
kinetic = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18
k_thermal = math.sqrt(kT / kinetic)


def line_density(E, mu):
    """Electrons per nm of width in one longitudinal state, two spins."""
    q = np.arange(-200, 201) * 0.05
    eta = (mu - np.atleast_1d(E)) / kT
    return 2 * k_thermal / (2 * np.pi) * 0.05 * expit(eta[:, None] - q**2).sum(axis=1)


for eta in (-3.0, 4.0):
    integral = quad(lambda u: expit(eta - u), 0, 60, weight='alg', wvar=(-0.5, 0))[0]
    reference = 2 * k_thermal / (2 * np.pi) * integral
    assert abs(line_density(-eta * kT, 0.0)[0] / reference - 1) < 1e-6


def chain_sigma(E, U, t):
    z = E - U - 2 * t
    s = np.sqrt(z - 2 * t + 0j) * np.sqrt(z + 2 * t + 0j)
    return (z - s) / 2, (1 - z / s) / 2


def build_channel(a):
    n = int(round(half_device / a))
    x = np.arange(-n, n + 1) * a
    t = kinetic / a**2
    s1, s2 = expit((x + half_gate) / ramp), expit((x - half_gate) / ramp)
    U = U_left * (1 - s1) + U_well * (s1 - s2) + U_right * s2
    H = np.diag(U + 2 * t) - t * (np.eye(len(x), k=1) + np.eye(len(x), k=-1))
    return x, U, t, H


def channel_bound_states(H, t):
    def sigma(E):
        sl, dl = chain_sigma(E, U_left, t)
        sr, dr = chain_sigma(E, U_right, t)
        return sl.real, sr.real, dl.real, dr.real
    lowest = min(U_left, U_right)
    highest = max(U_left, U_right) + 4 * t
    return bound_states(H, sigma, [(-1.0, lowest - tiny), (highest + tiny, highest + 5)])


x, U, t, H = build_channel(spacing)
N = len(x)
bound = channel_bound_states(H, t)
E_b = np.array([s[0] for s in bound])
phi_b = np.array([s[1] for s in bound])
W_L = np.array([s[2] for s in bound])
W_R = np.array([s[3] for s in bound])
W_D = (phi_b**2).sum(axis=1)
assert len(bound) >= 2


def end_columns(E, eta_l=0.0, eta_r=0.0, eta_d=0.0):
    sl = chain_sigma(E + 1j * eta_l, U_left, t)[0]
    sr = chain_sigma(E + 1j * eta_r, U_right, t)[0]
    M = (E + 1j * eta_d) * np.eye(N) - H
    M[0, 0] -= sl
    M[-1, -1] -= sr
    return M, -2 * sl.imag, -2 * sr.imag


ends = np.zeros((N, 2))
ends[0, 0] = ends[-1, 1] = 1
energies, weights = [], []
for low, high, count in ((U_right, U_left, 200), (U_left, U_right + 4 * t, 1600),
                         (U_right + 4 * t, U_left + 4 * t, 200)):
    node, w = np.polynomial.legendre.leggauss(count)
    theta = (node + 1) * np.pi / 2
    energies.append((low + high) / 2 - (high - low) / 2 * np.cos(theta))
    weights.append(w * np.pi / 2 * (high - low) / 2 * np.sin(theta))
energies, weights = np.concatenate(energies), np.concatenate(weights)
from_left, from_right = np.zeros((len(energies), N)), np.zeros((len(energies), N))
injected_matrix = np.zeros((N, N), complex)
for i, E in enumerate(energies):
    M, gamma_l, gamma_r = end_columns(E)
    G = np.linalg.solve(M, ends)
    from_left[i] = gamma_l * np.abs(G[:, 0])**2
    from_right[i] = gamma_r * np.abs(G[:, 1])**2
    scaled = G * np.sqrt([gamma_l, gamma_r])
    injected_matrix += weights[i] / (2 * np.pi) * scaled @ scaled.conj().T
completeness_error = np.max(np.abs(injected_matrix + phi_b.T @ phi_b - np.eye(N)))
assert completeness_error < 1e-7

# left injection against a wave carried backwards from the right lead
E_test = 0.06
k_l = math.acos(1 - (E_test - U_left) / (2 * t))
k_r = math.acos(1 - (E_test - U_right) / (2 * t))
wave = np.zeros(N + 2, complex)
wave[N + 1], wave[N] = np.exp(1j * k_r), 1
for i in range(N, 0, -1):
    wave[i - 1] = -(E_test - H[i - 1, i - 1]) * wave[i] / t - wave[i + 1]
incident = (wave[0] - wave[1] * np.exp(1j * k_l)) / (-2j * math.sin(k_l))
wave_density = np.abs(wave[1:-1] / incident)**2 / (2 * t * math.sin(k_l))
M, gamma_l, _ = end_columns(E_test)
green_density = gamma_l * np.abs(np.linalg.solve(M, ends)[:, 0])**2
assert np.max(np.abs(green_density / wave_density - 1)) < 1e-7

# closed long chain: bound states, their lead weights, equilibrium density
pad = 600
U_long = np.r_[np.full(pad, U_left), U, np.full(pad, U_right)]
size = len(U_long)
H_long = np.diag(U_long + 2 * t) - t * (np.eye(size, k=1) + np.eye(size, k=-1))
E_long, V_long = np.linalg.eigh(H_long)
assert np.sum(E_long < min(U_left, U_right)) == len(bound)
for b in range(len(bound)):
    density = V_long[:, b]**2
    assert abs(E_long[b] - E_b[b]) < 1e-9
    assert np.max(np.abs(density[pad:pad + N] - phi_b[b]**2)) < 1e-7
    assert abs(density[:pad].sum() - W_L[b]) < 1e-7
    assert abs(density[pad + N:].sum() - W_R[b]) < 1e-7

to_sheet = 100 / spacing      # per nm of width and site -> 1e12 cm^-2


def injected_density(mu_l, mu_r):
    base = weights / (2 * np.pi)
    left = (base * line_density(energies, mu_l)) @ from_left
    right = (base * line_density(energies, mu_r)) @ from_right
    return left * to_sheet, right * to_sheet


def bound_density(mu):
    return line_density(E_b, mu) @ phi_b**2 * to_sheet


closed = (V_long[pad:pad + N]**2) @ line_density(E_long, mu_bound) * to_sheet
eq_injected = sum(injected_density(mu_bound, mu_bound))
eq_total = eq_injected + bound_density(mu_bound)
equilibrium_error = np.max(np.abs(eq_total / closed - 1))
assert equilibrium_error < 1e-6

# artificial broadening gives occupations set by numerical parameters
b = len(bound) - 1
eta = 1e-6


def broadened_shares(eta_l, eta_r, eta_d):
    M, gl, gr = end_columns(E_b[b], eta_l, eta_r, eta_d)
    G = np.linalg.inv(M)
    spectral = -2 * np.trace(G).imag
    shares = np.array([gl * np.sum(np.abs(G[:, 0])**2),
                       gr * np.sum(np.abs(G[:, -1])**2)]) / spectral
    rates = np.array([eta_l * W_L[b], eta_r * W_R[b]])
    predicted = rates / (rates.sum() + eta_d * W_D[b])
    assert np.max(np.abs(shares / predicted - 1)) < 5e-3
    return shares


share_equal = broadened_shares(eta, eta, 0.0)
share_uneven = broadened_shares(10 * eta, eta, 0.0)
share_everywhere = broadened_shares(eta, eta, eta)

# ---------- example results and sizes of neglected effects ----------
gate = np.abs(x) <= half_gate + 1e-9
n_left, n_right = injected_density(mu_left, mu_right)
n_bound = bound_density(mu_bound)
n_total = n_left + n_right + n_bound
n_if_left = (n_left + n_right + bound_density(mu_left))[gate].mean()
n_if_right = (n_left + n_right + bound_density(mu_right))[gate].mean()
centre = N // 2
mobility, gap, oxide, subband = 1000.0, 1.4, 1.0, 0.25
tau = mobility * 1e-4 * mass * const.m_e / const.e
broadening = const.hbar / tau / const.e
capacitance = 3.9 * const.epsilon_0 / (oxide * 1e-9)
potential_change = const.e * (n_if_left - n_if_right) * 1e16 / capacitance
_, _, t_fine, H_fine = build_channel(spacing / 2)
fine = channel_bound_states(H_fine, t_fine)
assert len(fine) == len(bound)
grid_shift = max(abs(s[0] - E) for s, E in zip(fine, E_b))
nonparabolic = (E_b[-1] - U_well)**2 / gap
upper_ratio = (line_density(E_b[0] + subband, mu_bound)
               / line_density(E_b[0], mu_bound))[0]
field = np.max(np.abs(np.diff(U))) / spacing * 10
drop = U.max() - U.min()

print("TWO-BAND MODEL (energies in units of the left hopping w)")
print(f"common gap {gap_low:.4f} to {gap_high:.4f}; surface pole {pole:.4f}")
print(f"outer limits of all bands {bottom:.4f} and {top:.4f}")
for E, phi, wl, wr in two_band:
    print(f"E_b {E:.5f}; W_D {np.sum(phi**2):.5f}, W_L {wl:.5f}, W_R {wr:.5f}")
print("InSe CHANNEL, INPUTS (rough typical values)")
print(f"mass {mass} m0; T {temperature:.0f} K; kT {kT:.5f} eV")
print(f"band edge left/well/right {U_left}, {U_well}, {U_right} eV")
print(f"mu left/right/bound {mu_left}, {mu_right}, {mu_bound} eV")
print(f"gate {2*half_gate} nm; device {2*half_device} nm; ramp parameter {ramp} nm")
print(f"site spacing {spacing} nm; sites {N}; hopping t {t:.4f} eV")
print("BOUND STATES")
for i in range(len(bound)):
    print(f"b={i+1}: E_b {E_b[i]:.6f} eV; W_D {W_D[i]:.6f}, "
          f"W_L {W_L[i]:.2e}, W_R {W_R[i]:.2e}")
    print(f"   f_b at k_y=0 {expit((mu_bound-E_b[i])/kT):.4f}; "
          f"line density F {line_density(E_b[i], mu_bound)[0]:.5f} per nm")
print(f"sites minus injected trace {N - np.trace(injected_matrix).real:.6f}")
print(f"sum of bound channel weights {W_D.sum():.6f}")
print(f"largest completeness error {completeness_error:.1e}")
print("SHEET DENSITY, mean under gate, 1e12 cm^-2")
print(f"left-injected {n_left[gate].mean():.4f}; right-injected {n_right[gate].mean():.4f}")
print(f"bound {n_bound[gate].mean():.4f}; total {n_total[gate].mean():.4f}")
print(f"bound share of total {100*n_bound[gate].mean()/n_total[gate].mean():.2f} %")
print(f"total if mu_bound=mu_left {n_if_left:.4f}; if =mu_right {n_if_right:.4f}")
print(f"at centre: injected {n_left[centre]+n_right[centre]:.4f}, bound {n_bound[centre]:.4f}")
print(f"equilibrium, common mu {mu_bound} eV: injected {eq_injected[gate].mean():.4f}")
print(f"   injected+bound {eq_total[gate].mean():.4f}; closed chain {closed[gate].mean():.4f}")
print(f"   largest relative difference {equilibrium_error:.1e}")
print(f"ARTIFICIAL BROADENING, highest bound state, eta {eta:.0e} eV")
print(f"left share, equal lead eta {share_equal[0]:.4f}; left eta x10 {share_uneven[0]:.4f}")
print(f"injected fraction with same eta everywhere {share_everywhere.sum():.5f}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"mobility {mobility:.0f} cm2/Vs: width hbar/tau {1e3*broadening:.2f} meV")
print(f"smallest bound-level spacing {1e3*np.min(np.diff(E_b)):.2f} meV")
print(f"oxide-equivalent {oxide} nm: potential change for mu_bound range "
      f"{1e3*potential_change:.1f} mV")
print(f"gap {gap} eV: leading-order bulk nonparabolic shift at kinetic energy E_b-U_well of highest state {1e3*nonparabolic:.2f} meV")
print(f"next subband {subband} eV higher: density ratio {upper_ratio:.2e}")
print(f"largest level shift on halving the spacing {1e3*grid_shift:.3f} meV")
print(f"largest field {field:.3f} MV/cm; total drop {drop:.3f} eV, gap {gap} eV")
assert drop < gap
print("verified")
```

Running it gives:

```
TWO-BAND MODEL (energies in units of the left hopping w)
common gap -0.3972 to 0.4972; surface pole 0.3000
outer limits of all bands -1.6279 and 1.6625
E_b -2.59239; W_D 0.99979, W_L 0.00021, W_R 0.00000
E_b 0.00138; W_D 0.84479, W_L 0.09674, W_R 0.05847
E_b 0.01857; W_D 0.73630, W_L 0.23866, W_R 0.02504
E_b 0.42898; W_D 0.28299, W_L 0.71698, W_R 0.00003
E_b 2.49857; W_D 0.99956, W_L 0.00000, W_R 0.00044
InSe CHANNEL, INPUTS (rough typical values)
mass 0.14 m0; T 300 K; kT 0.02585 eV
band edge left/well/right 0.0, -0.2, -0.05 eV
mu left/right/bound -0.05, -0.1, -0.075 eV
gate 12.0 nm; device 20.0 nm; ramp parameter 0.5 nm
site spacing 0.25 nm; sites 81; hopping t 4.3543 eV
BOUND STATES
b=1: E_b -0.185470 eV; W_D 0.999971, W_L 5.23e-06, W_R 2.37e-05
   f_b at k_y=0 0.9863; line density F 0.39442 per nm
b=2: E_b -0.144641 eV; W_D 0.999620, W_L 5.73e-05, W_R 3.23e-04
   f_b at k_y=0 0.9367; line density F 0.30268 per nm
b=3: E_b -0.085862 eV; W_D 0.991623, W_L 6.74e-04, W_R 7.70e-03
   f_b at k_y=0 0.6035; line density F 0.13457 per nm
sites minus injected trace 2.991214
sum of bound channel weights 2.991214
largest completeness error 6.1e-13
SHEET DENSITY, mean under gate, 1e12 cm^-2
left-injected 0.0149; right-injected 0.0447
bound 6.4152; total 6.4749
bound share of total 99.08 %
total if mu_bound=mu_left 7.7949; if =mu_right 5.1058
at centre: injected 0.0329, bound 7.2221
equilibrium, common mu -0.075 eV: injected 0.1163
   injected+bound 6.5315; closed chain 6.5315
   largest relative difference 7.3e-14
ARTIFICIAL BROADENING, highest bound state, eta 1e-06 eV
left share, equal lead eta 0.0805; left eta x10 0.4667
injected fraction with same eta everywhere 0.00838
NEGLECTED EFFECTS (rough inputs)
mobility 1000 cm2/Vs: width hbar/tau 8.27 meV
smallest bound-level spacing 40.83 meV
oxide-equivalent 1.0 nm: potential change for mu_bound range 124.8 mV
gap 1.4 eV: leading-order bulk nonparabolic shift at kinetic energy E_b-U_well of highest state 9.31 meV
next subband 0.25 eV higher: density ratio 1.99e-03
largest level shift on halving the spacing 0.121 meV
largest field 0.980 MV/cm; total drop 0.200 eV, gap 1.4 eV
verified
```
